**Wall speed of a conducting filament with cubic kinetics**

The program examines the planar wall of $u_t=D\nabla^2u+k\,u(1-u)(u-a)$, whose speed is $c=(1-2a)\sqrt{Dk/2}$. Here $u$ is the scaled carrier density, $D$ the diffusivity, $k$ the prefactor of the cubic and $a$ its middle root. It asserts that the travelling profile satisfies the equation symbolically, and that shooting reproduces the speed for four values of $a$, one of them with a retreating wall. It also asserts agreement with the ratio of drive to friction integrals and, within 1 %, with a simulation started from a sharp step. Further assertions cover the curvature correction, the growth time, the rough size of the critical seed and the slowing by fast traps. For $a=0.3$, $k=10^{12}\ \mathrm{s^{-1}}$ and $D=1\ \mathrm{cm^2/s}$, the output shows 2.828 km/s from the formula and from shooting, and 2.827 km/s from the simulation. The estimates of load, heating, degeneracy, mean free path and charge relaxation are computed from rough assumed device values and are not asserted.

## Verification by program

```python
# Result under test: a planar wall of u_t = D u_xx + k u(1-u)(u-a)
# between u=1 (filament) and u=0 (off state) moves at
#     c = (1-2a) sqrt(D k/2),  with profile 1/(1+exp(z/ell)), ell = sqrt(2D/k).
# u: scaled carrier density, D: diffusivity, k: prefactor of the cubic,
# a: middle root, z: distance from the wall centre in the moving frame.
# Simulations use lengths in sqrt(D/k) and times in 1/k.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

root = 0.3
rate = 1e12          # 1/s
diffusivity = 1.0    # cm^2/s


def cubic(u, a=root):
    return u * (1 - u) * (u - a)


def wall_speed(a, D, k):
    return (1 - 2 * a) * np.sqrt(D * k / 2)


# Symbolic check of the travelling profile; E stands for exp(z/ell).
E, a_s, D_s, k_s = sp.symbols("E a D k", positive=True)
ell_s = sp.sqrt(2 * D_s / k_s)
c_s = (1 - 2 * a_s) * sp.sqrt(D_s * k_s / 2)
U_s = 1 / (1 + E)
dU_s = E * sp.diff(U_s, E) / ell_s
ddU_s = E * sp.diff(dU_s, E) / ell_s
residual = D_s * ddU_s + c_s * dU_s + k_s * U_s * (1 - U_s) * (U_s - a_s)
assert sp.simplify(residual) == 0


# Speed from shooting in the plane (u, p = -du/dz), without the known profile.
def mismatch(c, a):
    eps = 1e-6
    slope0 = (c + np.sqrt(c * c + 4 * a)) / 2
    slope1 = (-c + np.sqrt(c * c + 4 * (1 - a))) / 2

    def rhs(u, p):
        return c - cubic(u, a) / p

    left = solve_ivp(rhs, (eps, a), [slope0 * eps], rtol=1e-8, atol=1e-12)
    right = solve_ivp(rhs, (1 - eps, a), [slope1 * eps], rtol=1e-8, atol=1e-12)
    assert left.success and right.success
    return left.y[0, -1] - right.y[0, -1]


shot = {}
for a in (0.2, 0.3, 0.45, 0.6):
    trial = [mismatch(c, a) for c in (-0.4, -0.1, 0.2, 0.5)]
    assert np.all(np.diff(trial) > 0)      # one matching speed only
    shot[a] = brentq(mismatch, -0.7, 0.7, args=(a,), xtol=1e-9)
    assert abs(shot[a] - wall_speed(a, 1, 1)) < 1e-5

# Speed from the ratio of the two integrals.
ell1 = np.sqrt(2.0)


def profile(z):
    return 1 / (1 + np.exp(z / ell1))


drive = quad(cubic, 0, 1)[0]
friction = quad(lambda z: (1 / (4 * ell1 * np.cosh(z / (2 * ell1))**2))**2,
                -40, 40)[0]
assert abs(drive / friction - wall_speed(root, 1, 1)) < 1e-7


# Finite-volume evolution; dim=1 planar, dim=2 cylindrical.
def evolve(shape, length, t_end, dim, theta=0.0, exchange=10.0):
    h, dt = 0.2, 0.01
    n = int(round(length / h))
    centre = (np.arange(n) + 0.5) * h
    face = np.arange(n + 1) * h
    face_weight = face[1:-1]**(dim - 1) / h
    volume = centre**(dim - 1) * h
    u = shape(centre)
    trapped = theta * u
    flux = np.zeros(n + 1)
    times, places = [], []
    for step in range(int(round(t_end / dt)) + 1):
        if step % 100 == 0:
            above = np.flatnonzero(u > 0.5)
            if above.size and above[-1] < n - 1:
                i = above[-1]
                times.append(step * dt)
                places.append(centre[i] + h * (u[i] - 0.5) / (u[i] - u[i + 1]))
        flux[1:-1] = face_weight * (u[1:] - u[:-1])
        change = (flux[1:] - flux[:-1]) / volume + cubic(u)
        if theta > 0:
            capture = exchange * (theta * u - trapped)
            change = change - capture
            trapped = trapped + dt * capture
        u = u + dt * change
    return np.array(times), np.array(places), u


def step_shape(x):
    return np.where(x < 20, 1.0, 0.0)


def late_slope(t, x):
    half = len(t) // 2
    return np.polyfit(t[half:], x[half:], 1)[0]


c1 = wall_speed(root, 1, 1)
t, x, _ = evolve(step_shape, 80, 160, 1)
planar_sim = late_slope(t, x)
assert abs(planar_sim / c1 - 1) < 0.01      # grid error is below 1 percent

theta = 1.0
t, x, _ = evolve(step_shape, 80, 300, 1, theta=theta)
trap_sim = late_slope(t, x)
assert abs(trap_sim * (1 + theta) / c1 - 1) < 0.02

# Cylindrical filament: speed at two radii and time between them.
t, x, _ = evolve(lambda r: profile(r - 6), 40, 130, 2)
assert x[-1] > 21 and np.all(np.diff(x) > 0)
speeds = np.gradient(x, t)
radial_sim = {}
for R in (10.0, 20.0):
    radial_sim[R] = np.interp(R, x, speeds)
    # neglected terms are of relative order wall length / radius
    assert abs((c1 - radial_sim[R]) * R - 1) < ell1 / R
time_sim = np.interp(20, x, t) - np.interp(10, x, t)


def growth_time(R1, R2, c, D):
    Rc = D / c
    return (R2 - R1 + Rc * np.log((R2 - Rc) / (R1 - Rc))) / c


assert abs(time_sim / growth_time(10, 20, c1, 1) - 1) < 0.05


def seed_grows(R):
    return evolve(lambda r: profile(r - R), 30, 120, 2)[2][0] > 0.5


low, high = 1.0, 6.0
assert not seed_grows(low) and seed_grows(high)
for _ in range(7):
    middle = (low + high) / 2
    if seed_grows(middle):
        high = middle
    else:
        low = middle
seed_sim = (low + high) / 2
assert 0.5 < seed_sim * c1 < 1.5            # D/c is an estimate only

# Worked example in cm, s, V, A; rough selector values are inputs.
c = wall_speed(root, diffusivity, rate)
ell = np.sqrt(2 * diffusivity / rate)
unit_nm = np.sqrt(diffusivity / rate) * 1e7
kms = 1e-5
R1, R2 = 100e-7, 200e-7
grow = growth_time(R1, R2, c, diffusivity)
mobility, density, field, thickness = 10.0, 1e19, 1e5, 20e-7
permittivity, heat_capacity, load = 15.0, 1.3, 50.0
q, kB, me = const.e, const.k, const.m_e
carrier_T = diffusivity / mobility * q / kB
sigma = 2 * q * density * mobility
current_density = sigma * field
added_current = current_density * np.pi * (R2**2 - R1**2)
device_voltage = field * thickness
heating = current_density * field / heat_capacity * grow
cold_D = mobility * kB * 300 / q
band_density = 2 * (2 * np.pi * me * kB * carrier_T / const.h**2)**1.5 * 1e-6
degeneracy = density / band_density / 2**1.5
scatter_time = me * mobility * 1e-4 / q
free_path = np.sqrt(3 * kB * carrier_T / me) * scatter_time * 1e9
relaxation = permittivity * const.epsilon_0 * 1e-2 / sigma
passage = ell / c


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("middle root a", root)
show("cubic prefactor k", f"{rate:.1e}", "1/s")
show("diffusivity D", f"{diffusivity:.1f}", "cm2/s")
show("sqrt(Dk/2)", f"{np.sqrt(diffusivity*rate/2)*kms:.3f}", "km/s")
show("wall speed c", f"{c*kms:.3f}", "km/s")
show("wall speed c, converted", f"{c*1e7*1e-12:.3f}", "nm/ps")
show("speed by shooting",
     f"{shot[root]*np.sqrt(diffusivity*rate)*kms:.3f}", "km/s")
show("speed by simulation from a step",
     f"{planar_sim*np.sqrt(diffusivity*rate)*kms:.3f}", "km/s")
show("scaled integral of cubic", f"{drive:.5f}")
show("scaled integral of U'^2", f"{friction:.5f}")
show("off-state relaxation rate ka", f"{rate*root:.1e}", "1/s")
show("on-state relaxation rate k(1-a)", f"{rate*(1-root):.1e}", "1/s")
show("speed if 1e12/s were ka",
     f"{wall_speed(root, diffusivity, rate/root)*kms:.2f}", "km/s")
show("wall length ell", f"{ell*1e7:.2f}", "nm")
show("10-90 percent width", f"{2*np.log(9)*ell*1e7:.1f}", "nm")
show("wall passage time ell/c", f"{passage*1e12:.2f}", "ps")
show("critical radius estimate D/c", f"{diffusivity/c*1e7:.1f}", "nm")
show("critical seed radius, simulated", f"{seed_sim*unit_nm:.1f}", "nm")
for R in (10.0, 20.0):
    law = c - diffusivity / (R * unit_nm * 1e-7)
    sim = radial_sim[R] * np.sqrt(diffusivity * rate)
    show(f"speed at R={R*unit_nm:.0f} nm, c-D/R", f"{law*kms:.2f}", "km/s")
    show(f"speed at R={R*unit_nm:.0f} nm, simulated", f"{sim*kms:.2f}", "km/s")
show("growth time 100 to 200 nm, formula", f"{grow*1e12:.1f}", "ps")
show("growth time 100 to 200 nm, simulated", f"{time_sim/rate*1e12:.1f}", "ps")
show("same distance at planar speed", f"{(R2-R1)/c*1e12:.1f}", "ps")
show("assumed mobility, each carrier", mobility, "cm2/Vs")
show("assumed on-state density", f"{density:.1e}", "1/cm3")
show("assumed field", f"{field*1e-6:.2f}", "MV/cm")
show("assumed thickness", f"{thickness*1e7:.0f}", "nm")
show("assumed relative permittivity", permittivity)
show("assumed heat capacity", heat_capacity, "J/cm3K")
show("assumed series load", load, "ohm")
show("carrier temperature from D/mobility", f"{carrier_T:.0f}", "K")
show("on-state current density", f"{current_density*1e-6:.2f}", "MA/cm2")
show("added current, 100 to 200 nm", f"{added_current*1e3:.2f}", "mA")
show("voltage across film bulk", f"{device_voltage:.2f}", "V")
show("added voltage on load", f"{added_current*load:.3f}", "V")
show("speed change for a +0.01",
     f"{(wall_speed(root+0.01, diffusivity, rate)-c)*kms:.3f}", "km/s")
show("trapped per free carrier, trial", theta)
show("speed with trapping, formula", f"{c/(1+theta)*kms:.2f}", "km/s")
show("speed with trapping, simulated",
     f"{trap_sim*np.sqrt(diffusivity*rate)*kms:.2f}", "km/s")
show("diffusivity with nondegenerate carriers at 300 K", f"{cold_D:.3f}", "cm2/s")
show("speed with nondegenerate carriers at 300 K",
     f"{wall_speed(root, cold_D, rate)*kms:.2f}", "km/s")
show("degeneracy correction to hot-carrier D", f"{100*degeneracy:.1f}", "percent")
show("adiabatic heating during growth", f"{heating:.1f}", "K")
show("carrier mean free path", f"{free_path:.2f}", "nm")
show("on-state dielectric relaxation", f"{relaxation*1e12:.3f}", "ps")
show("u where relaxation equals passage", f"{relaxation/passage:.4f}")
print("no test failed")
```

Output:

```
middle root a: 0.3
cubic prefactor k: 1.0e+12 1/s
diffusivity D: 1.0 cm2/s
sqrt(Dk/2): 7.071 km/s
wall speed c: 2.828 km/s
wall speed c, converted: 2.828 nm/ps
speed by shooting: 2.828 km/s
speed by simulation from a step: 2.827 km/s
scaled integral of cubic: 0.03333
scaled integral of U'^2: 0.11785
off-state relaxation rate ka: 3.0e+11 1/s
on-state relaxation rate k(1-a): 7.0e+11 1/s
speed if 1e12/s were ka: 5.16 km/s
wall length ell: 14.14 nm
10-90 percent width: 62.1 nm
wall passage time ell/c: 5.00 ps
critical radius estimate D/c: 35.4 nm
critical seed radius, simulated: 36.8 nm
speed at R=100 nm, c-D/R: 1.83 km/s
speed at R=100 nm, simulated: 1.88 km/s
speed at R=200 nm, c-D/R: 2.33 km/s
speed at R=200 nm, simulated: 2.34 km/s
growth time 100 to 200 nm, formula: 47.0 ps
growth time 100 to 200 nm, simulated: 46.4 ps
same distance at planar speed: 35.4 ps
assumed mobility, each carrier: 10.0 cm2/Vs
assumed on-state density: 1.0e+19 1/cm3
assumed field: 0.10 MV/cm
assumed thickness: 20 nm
assumed relative permittivity: 15.0
assumed heat capacity: 1.3 J/cm3K
assumed series load: 50.0 ohm
carrier temperature from D/mobility: 1160 K
on-state current density: 3.20 MA/cm2
added current, 100 to 200 nm: 3.02 mA
voltage across film bulk: 0.20 V
added voltage on load: 0.151 V
speed change for a +0.01: -0.141 km/s
trapped per free carrier, trial: 1.0
speed with trapping, formula: 1.41 km/s
speed with trapping, simulated: 1.41 km/s
diffusivity with nondegenerate carriers at 300 K: 0.259 cm2/s
speed with nondegenerate carriers at 300 K: 1.44 km/s
degeneracy correction to hot-carrier D: 1.9 percent
adiabatic heating during growth: 11.6 K
carrier mean free path: 1.31 nm
on-state dielectric relaxation: 0.041 ps
u where relaxation equals passage: 0.0083
no test failed
```
